# Atomic-layer-deposition exposure of narrow holes: when it scales as aspect ratio squared: a numerical check

```python
# Result under test: the exposure that coats a closed cylindrical hole by
# atomic layer deposition tends to eps = (3/2) a^2 at large aspect ratio a,
# with the working rule eps = E_b + (3/2) a^2 for theta_b close to 1, where
# E_b = -ln(1 - theta_b)/beta. At low theta_b the rule can be far too high.
# eps     = (impingement rate at the mouth) * time / K
# K       = molecules adsorbed per area at saturation
# beta    = sticking probability on the bare surface
# theta_b = coverage demanded at the worst-covered spot
# dose E  = local accumulated arrivals per area / K
# Lengths inside the functions are in units of the hole diameter.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.linalg import toeplitz
from scipy.optimize import brentq


def disc_view(h):
    """View factor between equal coaxial discs of diameter 1, distance h."""
    return 1.0 / (np.sqrt(h * h + 1.0) + h) ** 2


def build_hole(aspect, cells_per_d=8):
    """Landing probabilities between wall rings and floor, and to the mouth."""
    m = int(round(aspect * cells_per_d))
    w = aspect / m
    ring_area = 4.0 * w                      # in units of the mouth area
    gap = np.arange(m - 1) * w
    row = np.empty(m)
    row[0] = 1.0 - 2.0 * (1.0 - disc_view(w)) / ring_area
    row[1:] = (disc_view(gap) - 2.0 * disc_view(gap + w)
               + disc_view(gap + 2.0 * w)) / ring_area
    edges = np.arange(m + 1) * w
    to_floor = disc_view(edges[::-1][1:]) - disc_view(edges[::-1][:-1])
    land = np.empty((m + 1, m + 1))
    land[:m, :m] = toeplitz(row)
    land[:m, m] = to_floor / ring_area
    land[m, :m] = to_floor
    land[m, m] = 0.0
    mouth = np.empty(m + 1)
    mouth[:m] = (disc_view(edges[:-1]) - disc_view(edges[1:])) / ring_area
    mouth[m] = disc_view(aspect)
    depth = np.append(0.5 * (edges[1:] + edges[:-1]), aspect)
    area = np.append(np.full(m, ring_area), 1.0)
    assert np.max(np.abs(land.sum(axis=1) + mouth - 1.0)) < 1e-10
    return land, mouth, depth, area


def mean_hits(land):
    """Mean number of surface hits before escape, for each starting cell."""
    return np.linalg.solve(np.eye(len(land)) - land, land.sum(axis=1))


def dose_profile(eps, land, mouth, hits, beta):
    """Newton solution of the time-integrated ballistic balance."""
    dose = np.maximum(eps - hits, 0.0)
    unit = np.eye(len(land))
    for _ in range(100):
        bare = np.exp(-beta * dose)
        residual = dose - land @ (dose - 1.0 + bare) - eps * mouth
        jacobian = unit - land * (1.0 - beta * bare)[None, :]
        step = np.linalg.solve(jacobian, residual)
        dose = dose - step
        if np.max(np.abs(step)) < 1e-8 * eps:
            return dose
    raise RuntimeError("dose iteration did not converge")


def needed_exposure(aspect, beta, theta_b, cells_per_d=8):
    """Ballistic exposure at which the worst spot reaches theta_b."""
    land, mouth, depth, area = build_hole(aspect, cells_per_d)
    hits = mean_hits(land)
    dose_b = -np.log(1.0 - theta_b) / beta
    low = dose_b + theta_b * hits[-1]
    high = dose_b + hits.max()

    def excess(eps):
        return dose_profile(eps, land, mouth, hits, beta).min() - dose_b

    eps = brentq(excess, 0.9 * low, 1.05 * high, rtol=1e-8, xtol=1e-6)
    assert low * (1 - 1e-6) <= eps <= high * (1 + 1e-6)   # general bounds
    dose = dose_profile(eps, land, mouth, hits, beta)
    return {"eps": eps, "hits": hits[-1], "low": low, "high": high,
            "worst": depth[np.argmin(dose)],
            "uptake": np.sum(area * (1.0 - np.exp(-beta * dose)))}


def diffusion_exposure(aspect, beta, theta_b):
    """Integrate E'' = 3 theta(E) from the bottom up to the mouth."""
    dose_b = -np.log(1.0 - theta_b) / beta
    sol = solve_ivp(lambda y, s: [s[1], 3.0 * (1.0 - np.exp(-beta * s[0]))],
                    (0.0, aspect), [dose_b, 0.0], rtol=1e-9, atol=1e-9)
    return sol.y[0, -1]


def traced_hits(aspect, walkers, rng):
    """Ray tracing from the floor: surface hits before leaving the mouth."""
    rad = 0.5
    x = rad * np.sqrt(rng.random(walkers))
    y = np.zeros(walkers)
    z = np.full(walkers, float(aspect))
    floor = np.ones(walkers, dtype=bool)
    count = np.zeros(walkers)
    finished = []
    while len(x):
        u = rng.random(len(x))
        angle = 2.0 * np.pi * rng.random(len(x))
        normal = np.sqrt(u)
        s1 = np.sqrt(1.0 - u) * np.cos(angle)
        s2 = np.sqrt(1.0 - u) * np.sin(angle)
        vx = np.where(floor, s1, (-normal * x - s1 * y) / rad)
        vy = np.where(floor, s2, (-normal * y + s1 * x) / rad)
        vz = np.where(floor, -normal, s2)
        flat = vx * vx + vy * vy
        b = x * vx + y * vy
        room = np.where(floor, np.maximum(rad**2 - x * x - y * y, 0.0), 0.0)
        path = (-b + np.sqrt(b * b + flat * room)) / flat
        z_new = z + path * vz
        out = z_new < 0.0
        hit_floor = z_new > aspect
        path[hit_floor] = (aspect - z[hit_floor]) / vz[hit_floor]
        x = x + path * vx
        y = y + path * vy
        z = np.where(hit_floor, aspect, z_new)
        scale = np.where(hit_floor, 1.0, rad / np.hypot(x, y))
        x, y = x * scale, y * scale
        finished.append(count[out])
        keep = ~out
        count = count[keep] + 1.0
        x, y, z, floor = x[keep], y[keep], z[keep], hit_floor[keep]
    total = np.concatenate(finished)
    return total.mean(), total.std() / np.sqrt(walkers)


# ---- hop statistics from the cosine law and the chord of a cylinder ----
def angular_mean(quantity):
    def integrand(psi, alpha):
        axial, flat = np.sin(alpha), np.cos(alpha)
        length = np.cos(psi) / flat
        weight = flat * np.cos(psi) / np.pi * flat
        return quantity(length, axial) * weight
    half = np.pi / 2
    return dblquad(integrand, -half, half, -half, half)[0]


hop_square = angular_mean(lambda length, axial: (length * axial) ** 2)
flight = angular_mean(lambda length, axial: length)
hop_from_views = quad(disc_view, 0.0, np.inf)[0]
assert abs(hop_square - 2.0 / 3.0) < 1e-7
assert abs(hop_from_views - hop_square) < 1e-7
assert abs(flight - 1.0) < 1e-7

# ---- hit number: matrix against ray tracing ----
traced, traced_err = traced_hits(5, 40000, np.random.default_rng(7))
matrix_hits = mean_hits(build_hole(5, 16)[0])[-1]
assert abs(traced - matrix_hits) < 4.0 * traced_err + 0.005 * matrix_hits

# ---- time-integrated balance against explicit time stepping ----
beta_t, theta_t = 0.1, 0.99
static = needed_exposure(10, beta_t, theta_t)
land_t, mouth_t, _, _ = build_hole(10)
unit_t = np.eye(len(land_t))


def coverage_rate(_, theta):
    stick = beta_t * (1.0 - theta)
    arrivals = np.linalg.solve(unit_t - land_t * (1.0 - stick)[None, :],
                               mouth_t)
    return stick * arrivals


stepped = solve_ivp(coverage_rate, (0.0, static["eps"]),
                    np.zeros(len(land_t)), rtol=1e-7, atol=1e-9)
stepped_theta = stepped.y[:, -1].min()
assert abs(stepped_theta - theta_t) < 1e-4

# ---- diffusion model: closed bounds on the exposure ----
for a_i, b_i, th_i in [(30, 1.0, 0.5), (60, 0.01, 0.99), (100, 0.1, 0.8)]:
    top = -np.log(1 - th_i) / b_i + 1.5 * a_i**2
    slack = 3 * a_i * (1 - th_i) * np.sqrt(np.pi / (6 * b_i * th_i))
    value = diffusion_exposure(a_i, b_i, th_i)
    assert top - slack <= value <= top

# ---- example inputs (rough typical values for alumina deposition) ----
diameter, depth_m = 100e-9, 6e-6
temperature = 500.0
p_torr, p_total_torr = 0.1, 1.0
beta, theta_b = 0.01, 0.99
growth, density = 0.1e-9, 3000.0             # m per cycle, kg/m3
molar_gas, molar_film = 72.09e-3, 101.96e-3  # kg/mol, Al(CH3)3 and Al2O3
molecule = 0.6e-9                            # m, collision diameter
film, pitch, wafer = 10e-9, 150e-9, 0.300    # m

aspect = depth_m / diameter
pressure = p_torr * sc.torr
mass = molar_gas / sc.N_A
kT = sc.k * temperature
K = 2.0 * growth * density / molar_film * sc.N_A
flux = pressure / np.sqrt(2.0 * np.pi * mass * kT)
speed_unit = np.sqrt(kT / mass)
flux_quad = pressure / kT * speed_unit * quad(
    lambda v: v * np.exp(-v * v / 2) / np.sqrt(2 * np.pi), 0, np.inf)[0]
assert abs(flux_quad / flux - 1.0) < 1e-8
mean_speed = np.sqrt(8.0 * kT / (np.pi * mass))
dose_b = -np.log(1.0 - theta_b) / beta
crossover = np.sqrt(2.0 * dose_b / 3.0)

# ---- scaling of the ballistic exposure with aspect ratio ----
# With 8 rings per diameter, eps comes out up to about 0.4 % too low.
ladder = [15, 30, 60, 120]
runs = {a: needed_exposure(a, beta, theta_b) for a in ladder}
slopes = [np.log2(runs[2 * a]["eps"] / runs[a]["eps"]) for a in ladder[:-1]]
assert slopes[0] < slopes[1] < slopes[2] < 2.0 and slopes[2] > 1.8
hits_240 = mean_hits(build_hole(240)[0])[-1]
ratios = [runs[a]["hits"] / (1.5 * a * a) for a in ladder]
ratios.append(hits_240 / (1.5 * 240**2))
assert all(p > q for p, q in zip(ratios, ratios[1:]))
assert abs(ratios[-1] - 1.0) < 0.03
hit_slope = np.log2(hits_240 / runs[120]["hits"])
assert 1.95 < hit_slope < 2.0
slow = [needed_exposure(a, 0.001, theta_b)["eps"] for a in (2, 4)]
slow_slope = np.log2(slow[1] / slow[0])
assert 0.0 < slow_slope < 0.05               # sticking-limited: nearly flat

main = needed_exposure(aspect, beta, theta_b)
fine_hits = mean_hits(build_hole(aspect, 16)[0])[-1]
grid_change = fine_hits / main["hits"] - 1.0
assert abs(grid_change) < 0.01
assert main["worst"] > aspect - 1.0          # worst spot lies near the bottom
rule = dose_b + 1.5 * aspect**2
rule_error = rule / main["eps"] - 1.0
rule_error_120 = (dose_b + 1.5 * 120**2) / runs[120]["eps"] - 1.0
assert abs(rule_error_120) < abs(rule_error) < 0.08
diffusive = diffusion_exposure(aspect, beta, theta_b)

pulse = main["eps"] * K / flux
rule_pulse = rule * K / flux

# ---- sizes of neglected effects ----
narrow_aspect = (depth_m - film) / (diameter - 2.0 * film)
narrow = needed_exposure(narrow_aspect, beta, theta_b)["eps"] / main["eps"]
sticky = needed_exposure(aspect, 0.1, theta_b)["eps"] / main["eps"]
inert = needed_exposure(aspect, 0.001, theta_b)["eps"] / main["eps"]
free_path = kT / (np.sqrt(2) * np.pi * molecule**2 * p_total_torr * sc.torr)
residence = main["hits"] * flight * diameter / mean_speed
assert free_path > 10 * diameter and residence < 0.01 * pulse
mouth_area = np.pi * diameter**2 / 4.0
cell_area = np.sqrt(3.0) / 2.0 * pitch**2
gain = (main["uptake"] * mouth_area + cell_area - mouth_area) / cell_area
moles = gain * K * np.pi * wafer**2 / 4.0 / sc.N_A
sccm = sc.atm * 1e-6 / 60.0 / (sc.R * 273.15)

print(f"mean-square axial hop / d^2: {hop_square:.6f}")
print(f"mean flight length / d: {flight:.6f}")
print(f"hits before escape, a=5, ray tracing: {traced:.2f} +- {traced_err:.2f}")
print(f"hits before escape, a=5, matrix: {matrix_hits:.2f}")
print(f"time-stepping test, a=10, beta={beta_t}: eps = {static['eps']:.2f}")
print(f"  worst coverage reached by time stepping: {stepped_theta:.5f}")
print(f"hole diameter: {diameter*1e9:.0f} nm, depth: {depth_m*1e6:.1f} um")
print(f"aspect ratio a: {aspect:.1f}")
print(f"temperature: {temperature:.0f} K")
print(f"precursor pressure: {p_torr} Torr, total: {p_total_torr} Torr")
print(f"growth per cycle: {growth*1e9:.2f} nm, density: {density:.0f} kg/m3")
print(f"molar masses: gas {molar_gas*1e3:.2f}, film {molar_film*1e3:.2f} g/mol")
print(f"sticking beta: {beta}, demanded coverage: {theta_b}")
print(f"saturation density K: {K*1e-18:.3f} molecules/nm2")
print(f"impingement rate: {flux*1e-18:.4g} molecules/(nm2 s)")
print(f"time for K arrivals on open surface: {K/flux*1e6:.2f} us")
print(f"bottom dose E_b: {dose_b:.1f}")
print(f"crossover aspect ratio a_c: {crossover:.1f}")
print("a, ballistic eps, hits N from bottom, N/(1.5 a^2):")
for a, r in zip(ladder, ratios):
    print(f"  {a:4d} {runs[a]['eps']:10.1f} {runs[a]['hits']:10.1f} {r:.4f}")
print(f"   240      (none) {hits_240:10.1f} {ratios[-1]:.4f}")
print("exponent of eps, a=15-30, 30-60, 60-120: "
      + ", ".join(f"{s:.3f}" for s in slopes))
print(f"exponent of N, a=120-240: {hit_slope:.3f}")
print(f"exponent of eps, a=2-4, beta=0.001: {slow_slope:.4f}")
print(f"example bounds on eps: {main['low']:.1f} to {main['high']:.1f}")
print(f"example eps, ballistic: {main['eps']:.1f}")
print(f"example eps, diffusion equation: {diffusive:.1f}")
print(f"example eps, simple rule: {rule:.1f}")
print(f"simple rule error: {100*rule_error:.2f} % (a=120: "
      f"{100*rule_error_120:.2f} %)")
print(f"change of N on halving the cells: {100*grid_change:.2f} %")
print(f"depth of worst spot / d: {main['worst']:.2f}")
print(f"pulse time, ballistic: {pulse*1e3:.1f} ms")
print(f"exposure, ballistic: {p_torr*pulse:.5f} Torr s = "
      f"{pressure*pulse:.3f} Pa s")
print(f"pulse time, simple rule: {rule_pulse*1e3:.1f} ms")
print(f"exposure, simple rule: {p_torr*rule_pulse:.5f} Torr s")
print(f"after {film*1e9:.0f} nm film on wall and floor only: a = {narrow_aspect:.1f}, "
      f"exposure x {narrow:.3f}")
print(f"exposure factor for beta=0.1: {sticky:.3f}, beta=0.001: {inert:.3f}")
print(f"molecule diameter: {molecule*1e9:.1f} nm, "
      f"{100*molecule/diameter:.1f} % of hole diameter")
print(f"mean free path: {free_path*1e6:.1f} um = {free_path/diameter:.0f} d")
print(f"mean speed: {mean_speed:.0f} m/s")
print(f"residence time from bottom: {residence*1e6:.2f} us = "
      f"{residence/pulse:.2e} of pulse")
print(f"fraction of mouth arrivals kept: {main['uptake']/main['eps']:.4f}")
print(f"wafer: {wafer*1e3:.0f} mm, hexagonal hole pitch: {pitch*1e9:.0f} nm")
print(f"uptake relative to flat wafer: {gain:.1f}")
print(f"precursor uptake per wafer: {moles*1e6:.1f} umol")
print(f"supply needed during pulse: {moles/pulse/sccm:.0f} sccm")
print("no test failed")
```

It prints:

```
mean-square axial hop / d^2: 0.666667
mean flight length / d: 1.000000
hits before escape, a=5, ray tracing: 56.61 +- 0.25
hits before escape, a=5, matrix: 56.55
time-stepping test, a=10, beta=0.1: eps = 236.84
  worst coverage reached by time stepping: 0.99000
hole diameter: 100 nm, depth: 6.0 um
aspect ratio a: 60.0
temperature: 500 K
precursor pressure: 0.1 Torr, total: 1.0 Torr
growth per cycle: 0.10 nm, density: 3000 kg/m3
molar masses: gas 72.09, film 101.96 g/mol
sticking beta: 0.01, demanded coverage: 0.99
saturation density K: 3.544 molecules/nm2
impingement rate: 1.85e+05 molecules/(nm2 s)
time for K arrivals on open surface: 19.15 us
bottom dose E_b: 460.5
crossover aspect ratio a_c: 17.5
a, ballistic eps, hits N from bottom, N/(1.5 a^2):
    15      859.6      400.3 1.1862
    30     1939.3     1483.2 1.0986
    60     6126.6     5677.2 1.0513
   120    22592.3    22156.6 1.0258
   240      (none)    87435.5 1.0120
exponent of eps, a=15-30, 30-60, 60-120: 1.174, 1.660, 1.883
exponent of N, a=120-240: 1.980
exponent of eps, a=2-4, beta=0.001: 0.0080
example bounds on eps: 6080.9 to 6139.8
example eps, ballistic: 6126.6
example eps, diffusion equation: 5848.4
example eps, simple rule: 5860.5
simple rule error: -4.34 % (a=120: -2.35 %)
change of N on halving the cells: 0.30 %
depth of worst spot / d: 59.56
pulse time, ballistic: 117.3 ms
exposure, ballistic: 0.01173 Torr s = 1.564 Pa s
pulse time, simple rule: 112.2 ms
exposure, simple rule: 0.01122 Torr s
after 10 nm film on wall and floor only: a = 74.9, exposure x 1.502
exposure factor for beta=0.1: 0.934, beta=0.001: 1.673
molecule diameter: 0.6 nm, 0.6 % of hole diameter
mean free path: 32.4 um = 324 d
mean speed: 383 m/s
residence time from bottom: 1.48 us = 1.26e-05 of pulse
fraction of mouth arrivals kept: 0.0393
wafer: 300 mm, hexagonal hole pitch: 150 nm
uptake relative to flat wafer: 97.6
precursor uptake per wafer: 40.6 umol
supply needed during pulse: 465 sccm
no test failed
```
